\section*{Effective permittivity of randomly oriented rutile grains in a gate stack}

\section*{Question}

I am modelling a polycrystalline rutile TiO$_2$ film, 20 nm thick, on 2 nm of SiO$_2$ on silicon. For the crystal I use a static relative permittivity of 86 across the tetragonal axis and 170 along it. The grains point in all directions with equal probability, so the film should have one isotropic permittivity, but I can't decide how to average.

The arithmetic mean gives $(2\times 86+170)/3=114$. Averaging the reciprocals gives about 103. I was told to use the ``self-consistent spherical-grain approximation'', in which each grain is a sphere sitting in the averaged material. Three things stop me:

\begin{enumerate}
\item The sphere formula I know is for an isotropic sphere. What happens when the grain is anisotropic and tilted?
\item Should I average the electric field or the displacement? Do the two give different answers?
\item The unknown permittivity appears on both sides. Is the solution unique, and can I trust it for grains that are not spheres?
\end{enumerate}

I would also like to know whether the choice of average matters for the capacitance of the stack.

\section*{Answer}

Your two means correspond to two simple assumptions about the grains. The arithmetic mean supposes that every grain feels the same electric field $\mathbf E$; the reciprocal mean supposes that every grain carries the same displacement $\mathbf D$. In a real polycrystal neither is uniform. The spherical-grain approximation estimates how the field differs from grain to grain.

Let $a=86$ and $c=170$ be the permittivities across and along the tetragonal axis, and $\kappa$ the unknown effective permittivity. All are relative to vacuum, and I write $\mathbf D$ in units of $\varepsilon_0$, so that $\mathbf D=\kappa\mathbf E$ in the effective medium. The response is taken as static, linear and local, and the film as dense, with orientations that are random and independent of grain size and position.

\subsection*{The field in one anisotropic grain}

Put a sphere of radius $R$ in an infinite medium of permittivity $\kappa$, with a uniform field $\mathbf E_0$ far away. The tilt is dealt with by resolving $\mathbf E_0$ along the grain's own principal axes. The problem is linear, so each component can be solved separately and the solutions added.

Take the component $E_0$ along a principal axis with permittivity $k_i$, which is $a$ or $c$. With $\theta$ the angle from this axis, try a uniform field inside and a uniform field plus a dipole outside:
\begin{align}
\phi_{\rm in}&=-E_{\rm in}\,r\cos\theta, &
\phi_{\rm out}&=-E_0\,r\cos\theta+\frac{p\cos\theta}{r^2}.
\end{align}
Outside, both terms satisfy Laplace's equation. Inside, $\mathbf E$ is uniform, so $\mathbf D$ is uniform and has no divergence, even though the grain is anisotropic. Because the field lies along a principal axis, $\mathbf D$ is parallel to it and has magnitude $k_iE_{\rm in}$. The other two permittivities do not enter.

Continuity of the potential at $r=R$ gives
\begin{equation}
-E_{\rm in}=-E_0+\frac{p}{R^3}
\quad\Longrightarrow\quad
\frac{p}{R^3}=E_0-E_{\rm in}.
\end{equation}
The outer radial field is $-\partial\phi_{\rm out}/\partial r=(E_0+2p/r^3)\cos\theta$. Continuity of the normal displacement therefore gives
\begin{align}
k_iE_{\rm in}&=\kappa\left(E_0+\frac{2p}{R^3}\right)
=\kappa(3E_0-2E_{\rm in}),\\
(k_i+2\kappa)E_{\rm in}&=3\kappa E_0,\\
E_{\rm in}&=f_iE_0,\qquad f_i=\frac{3\kappa}{k_i+2\kappa}.
\label{eq:factor}
\end{align}
This is the familiar isotropic formula, used once for each principal axis. If $k_i>\kappa$ the grain screens that component and $f_i<1$; if $k_i<\kappa$, then $f_i>1$. In a tilted grain the components are multiplied by different factors, so the inner field is uniform but generally not parallel to $\mathbf E_0$.

\subsection*{Averaging over orientations}

For a grain whose tetragonal axis is the unit vector $\mathbf n$, the three components combine into
\begin{equation}
\mathbf E_{\rm in}=f_a\mathbf E_0+(f_c-f_a)\,\mathbf n(\mathbf n\cdot\mathbf E_0).
\end{equation}
For random directions, $\langle n_in_j\rangle$ can have no preferred axis, so it is a multiple of $\delta_{ij}$. Its trace is $\langle\mathbf n\cdot\mathbf n\rangle=1$, hence $\langle n_in_j\rangle=\delta_{ij}/3$, and
\begin{equation}
\langle\mathbf E_{\rm in}\rangle=\bar f\,\mathbf E_0,\qquad
\bar f=\frac{2f_a+f_c}{3}.
\end{equation}

The displacement is averaged in the same way, with $k_if_i$ in place of $f_i$. From \eqref{eq:factor},
\begin{equation}
k_if_i=3\kappa\,\frac{k_i}{k_i+2\kappa}
=3\kappa\left(1-\frac{2\kappa}{k_i+2\kappa}\right)
=3\kappa-2\kappa f_i,
\end{equation}
so that $\langle\mathbf D_{\rm in}\rangle=(3\kappa-2\kappa\bar f)\mathbf E_0$.

The effective permittivity is defined by $\langle\mathbf D\rangle=\kappa\langle\mathbf E\rangle$. This requires
\begin{equation}
3\kappa-2\kappa\bar f=\kappa\bar f
\quad\Longrightarrow\quad \bar f=1.
\label{eq:sc}
\end{equation}
The grains then have mean field $\mathbf E_0$ and mean displacement $\kappa\mathbf E_0$, as the surrounding medium does. If you had instead demanded $\langle\mathbf E_{\rm in}\rangle=\mathbf E_0$ you would have found $\bar f=1$ at once, and if you had demanded $\langle\mathbf D_{\rm in}\rangle=\kappa\mathbf E_0$ you would have found $3-2\bar f=1$, which is the same condition. That settles your second point for spherical grains: the field and the displacement give one answer. For other grain shapes the two demands can give different values.

\subsection*{Solving for the permittivity}

Written out, \eqref{eq:sc} is
\begin{equation}
\frac{2\kappa}{a+2\kappa}+\frac{\kappa}{c+2\kappa}=1.
\end{equation}
Multiply by both denominators and expand:
\begin{align}
2\kappa(c+2\kappa)+\kappa(a+2\kappa)&=(a+2\kappa)(c+2\kappa),\\
6\kappa^2+a\kappa+2c\kappa&=4\kappa^2+2a\kappa+2c\kappa+ac,\\
2\kappa^2-a\kappa-ac&=0.
\end{align}
The product of the two roots is $-ac/2<0$, so one root is negative and one is positive. The physical solution is unique:
\begin{equation}
\boxed{\kappa=\frac{a+\sqrt{a^2+8ac}}{4}}
\label{eq:result}
\end{equation}
For rutile, division of the quadratic by 2 gives $\kappa^2-43\kappa-7310=0$, and
\begin{equation}
\kappa=\frac{43+\sqrt{43^2+4\times7310}}{2}
=\frac{43+\sqrt{31089}}{2}=109.66\approx110.
\end{equation}

The field factors show why this is less than 114. At the solution $f_a=1.0775$ and $f_c=0.8450$. Their weighted mean is $(2\times1.0775+0.8450)/3=1$, as required, while the mean displacement per unit field is
\begin{equation}
\frac{2\times86\times1.0775+170\times0.8450}{3}=109.66 .
\end{equation}
The large permittivity is weighted by a reduced field and the small one by an enhanced field. The arithmetic mean sets both factors to one and so misses this.

\subsection*{Limits of the formula}

For weak anisotropy write $c=a(1+\delta)$ with $|\delta|\ll1$. Then
\begin{align}
\sqrt{9+8\delta}&=3\sqrt{1+\tfrac{8}{9}\delta}
=3+\tfrac43\delta-\tfrac{8}{27}\delta^2+\dots,\\
\kappa&=\frac a4\left(1+\sqrt{9+8\delta}\right)
=a\left(1+\tfrac13\delta-\tfrac{2}{27}\delta^2+\dots\right).
\end{align}
The arithmetic mean is $a(1+\delta/3)$. The reciprocal mean is
\begin{equation}
\frac{3}{2/a+1/c}=\frac{3a(1+\delta)}{3+2\delta}
=a\left(1+\tfrac13\delta-\tfrac29\delta^2+\dots\right).
\end{equation}
All three agree to first order. At second order the self-consistent value lies one third of the way down from the arithmetic to the reciprocal mean. Rutile has $\delta=84/86\approx0.98$, which is not small, and there the fraction is $(114.00-109.66)/(114.00-102.96)\approx0.39$.

For $c\gg a$ the formula tends to $\kappa\approx\sqrt{ac/2}$. The arithmetic mean then grows as $c/3$, while the reciprocal mean saturates at $3a/2$. With such a wide gap between the means, the assumed grain geometry carries much more weight than it does in rutile.

\subsection*{What if the grains are not spheres?}

Real grains fill space and touch one another, so \eqref{eq:result} is an approximation. Your two means do, however, bound the permittivity $\kappa_{\rm true}$ of any macroscopically isotropic polycrystal made of these crystals with random orientations, whatever the grain shapes.

To see this, take a large periodic cell with local permittivity tensor $\boldsymbol\varepsilon$ and true field $\mathbf E$ of mean $\mathbf E_0$. Add any gradient field $\mathbf g$ of zero mean. Then
\begin{equation}
\langle(\mathbf E+\mathbf g)\cdot\boldsymbol\varepsilon(\mathbf E+\mathbf g)\rangle
=\langle\mathbf E\cdot\mathbf D\rangle+2\langle\mathbf g\cdot\mathbf D\rangle
+\langle\mathbf g\cdot\boldsymbol\varepsilon\mathbf g\rangle .
\end{equation}
The middle term vanishes on integration by parts, because $\mathbf g$ is the gradient of a periodic function and $\nabla\cdot\mathbf D=0$. The last term is not negative. For the same reason as the middle term vanishes, $\langle\mathbf E\cdot\mathbf D\rangle=\mathbf E_0\cdot\langle\mathbf D\rangle=\kappa_{\rm true}E_0^2$. Choosing $\mathbf g=\mathbf E_0-\mathbf E$ makes the trial field uniform and gives
\begin{equation}
\kappa_{\rm true}E_0^2\le\mathbf E_0\cdot\langle\boldsymbol\varepsilon\rangle\mathbf E_0
=\frac{2a+c}{3}E_0^2 .
\end{equation}
The same argument with a uniform trial displacement $\mathbf D_0$, and $\boldsymbol\varepsilon^{-1}$ in place of $\boldsymbol\varepsilon$, gives $1/\kappa_{\rm true}\le(2/a+1/c)/3$. Therefore
\begin{equation}
102.96\le\kappa_{\rm true}\le114.00 .
\end{equation}

A sharper comparison comes from solving $\nabla\times\mathbf E=0$ and $\nabla\cdot\mathbf D=0$ numerically in periodic cells filled with 64 randomly oriented Voronoi grains, which are space-filling polyhedra. No sphere or effective medium enters that calculation. Four cells on a grid of $45^3$ points gave 109.91, 109.90, 109.73 and 109.71, taking one third of the trace of each effective tensor. Their mean is 109.81, and the same cells on a $27^3$ grid also average 109.81. The spherical-grain value is lower than this mean by 0.15, or 0.14\,\% of it. This small difference should not be read as an error of the sphere model. A periodic cell with few grains samples too little variation in orientation and tends to come out high, and four cells leave a sampling scatter. Further sets of cells average about 109.95 with 16 grains (40 cells), 109.71 with 64 grains (24 cells) and with 216 grains (8 cells), and 109.66 with 512 grains (3 cells), each with a standard error of 0.02 to 0.04. For equiaxed grains, ``about 110'' is well supported.

\subsection*{What it means for the stack}

The equivalent oxide thickness (EOT) of a layer is the thickness of SiO$_2$, of permittivity 3.9, that has the same capacitance per area. For your film,
\begin{equation}
t_{\rm film}=\frac{3.9\times20\ {\rm nm}}{109.66}=0.711\ {\rm nm}.
\end{equation}
Layers in series add their EOTs, so the stack has $2+0.711=2.711$ nm and a capacitance
\begin{equation}
C=\frac{3.9\,\varepsilon_0}{2.711\ {\rm nm}}=1.274\ \mu{\rm F/cm^2}.
\end{equation}

With the film permittivity at its upper and lower bounds, the film EOT would be 0.684 and 0.758 nm. The whole spread, 0.073 nm before rounding, is 2.7\,\% of the stack EOT. The SiO$_2$ supplies 73.8\,\% of that EOT, so the choice of average matters little here.

With 1 V across the two layers, continuity of $\mathbf D$ gives an SiO$_2$ field of $1\ {\rm V}/2.711\ {\rm nm}=3.69$ MV/cm. The SiO$_2$ takes 0.738 V. The mean field in the film is smaller by the ratio $3.9/109.66$, which makes it 0.131 MV/cm.

\subsection*{Comparison with real films}

Your crystal permittivities are rough room-temperature values for rutile, and your thicknesses are in the regime of experimental TiO$_2$ gate stacks. An EOT of 2.7 nm is large beside the roughly 1 nm of modern logic transistors, which use hafnium-based oxides on a much thinner interlayer. Of the shifts in stack EOT estimated in this section, the largest comes from the depth of the silicon charge, which has so far been placed right at the interface. If its centre lies about 1 nm deep, silicon with a permittivity of about 12 adds $3.9\times1/12\approx0.3$ nm, roughly a tenth of the stack EOT.

The film value itself can shift for several reasons. The inputs below are rough, and each effect is taken alone.

\textbf{Grain boundaries.} Suppose that each 10 nm of film along the field contains 0.5 nm of boundary material with permittivity 30. In series,
\begin{equation}
\frac1{\kappa'}=\frac{0.95}{109.66}+\frac{0.05}{30}
\quad\Longrightarrow\quad\kappa'=96.8,
\end{equation}
and the film EOT rises from 0.711 to 0.806 nm. This is below the lower bound of 103, which applies to a film made of rutile alone. The estimate leaves out boundaries parallel to the field, which would lower the permittivity further.

\textbf{Texture.} If the tetragonal axes lean towards the film normal, so that $\langle\cos^2\theta\rangle$ is 0.40 instead of $1/3$, the arithmetic mean along the normal rises by $84\times(0.40-1/3)=5.6$. All the averages above agree to first order in the anisotropy, but rutile's anisotropy is not small, so this is only a rough and somewhat high estimate. The reciprocal mean rises by 4.2, and the spherical-grain condition solved with an anisotropic surrounding medium gives a rise of about 5.2, roughly 5\,\% of $\kappa$.

\textbf{Columnar grains.} A film may consist of single grains that run from bottom to top. If they are much wider than the stack is thick, each column acts as a separate capacitor with film permittivity $a+(c-a)\cos^2\theta$ in series with the SiO$_2$. Averaging these capacitances over random orientations gives a stack EOT of 2.708 nm, equivalent to a film permittivity of 110.23. Here the change is negligible.

\textbf{Temperature.} If both permittivities fall by 0.1\,\% per kelvin, warming by 60 K multiplies each by 0.94. Equation \eqref{eq:result} then scales by the same factor, giving $\kappa=103.1$ and a film EOT of 0.757 nm.

The grain-boundary and temperature shifts are both larger than the difference between 109.66 and the arithmetic mean. A measured film permittivity near 100 would therefore not by itself count against the spherical-grain model.

\subsection*{Leakage and breakdown}

A high permittivity does not make the film a good barrier. I assume that the TiO$_2$ conduction band lies close to that of silicon, so that the SiO$_2$ alone blocks electrons. For an SiO$_2$ barrier of $\Phi=3.1$ eV, an effective mass $m$ of half the electron mass and a voltage drop $V_{\rm ox}=0.738$ V over $d=2$ nm, the WKB transmission is
\begin{equation}
T=\exp\left[-\frac{2}{\hbar}\int_0^d\sqrt{2m\left(\Phi-qV_{\rm ox}\frac zd\right)}\,dz\right]
=e^{-23.93}=4.1\times10^{-11},
\end{equation}
where $q$ is the elementary charge. The charge per area is $\varepsilon_0\times3.9\times3.69$ MV/cm $=1.27\ \mu$C/cm$^2$. If all of it consists of mobile electrons that strike the barrier $10^{13}$ times per second, the current density is about
\begin{equation}
1.27\times10^{-6}\times10^{13}\times4.1\times10^{-11}
\approx5\times10^{-4}\ {\rm A/cm^2}.
\end{equation}
This is a rough figure and probably too low. It places the electrons at the silicon band edge, whereas their confinement energy at the interface lowers the barrier they see, and they may strike it several times more often than assumed. The barrier and mass also enter through an exponential, so the error can exceed a factor of ten.

The estimate shows the cost of thinning the SiO$_2$ to reduce the EOT. With the voltage drop held fixed, the exponent is proportional to $d$, so halving $d$ raises $T$ by $e^{12}$, a factor of about $10^5$. At fixed drop it also doubles the SiO$_2$ field, to 7.4 MV/cm. With 1 V held across the whole stack instead, the drop falls to 0.584 V and the field rises to 5.8 MV/cm, while $T$ still grows by about $10^5$.

The SiO$_2$ field is 0.37 of a rough breakdown field of 10 MV/cm. If the TiO$_2$ conducts much better than the SiO$_2$, however, the steady voltage is no longer divided by the permittivities. The full 1 V then falls across the 2 nm of SiO$_2$, and its field rises to 5.0 MV/cm. This case is close to the assumption made above, that the SiO$_2$ alone blocks electrons, and the same estimate then gives about $1\times10^{-3}$ A/cm$^2$.

For your film I would use $\kappa\approx110$ if the grains are equiaxed and the boundaries are clean. For elongated grains with random orientations the bounds of 103 and 114 still hold in a thick film. Pores, amorphous regions or strong texture need a model of their own.

\section*{Computed results}
\begin{verbatim}
permittivity across axis, along axis: 86, 170
quadratic: e^2 - 43 e - 7310 = 0
self-consistent permittivity: 109.66
root from numerical orientation average: 109.66
harmonic mean: 102.96
arithmetic mean: 114.00
field factor across axis: 1.0775
field factor along axis: 0.8450
Voronoi cells, 64 grains each, 45^3 voxels: 109.91 109.90 109.73 109.71
Voronoi mean, 45^3 voxels: 109.81
Voronoi mean, 27^3 voxels: 109.81
film and SiO2 thickness: 20 nm, 2 nm
SiO2 permittivity: 3.9; stack voltage: 1.0 V
film EOT: 0.711 nm
film EOT, arithmetic mean: 0.684 nm
film EOT, harmonic mean: 0.758 nm
stack EOT: 2.711 nm
SiO2 share of stack EOT: 73.8 %
stack capacitance: 1.274 uF/cm2
SiO2 field: 3.69 MV/cm; drop: 0.738 V
mean film field: 0.131 MV/cm
Neglected effects (rough inputs)
grain size, boundary width: 10 nm, 0.5 nm
boundary permittivity: 30
permittivity with boundaries in series: 96.8
film EOT with boundaries: 0.806 nm
texture, mean cos^2 to normal: 0.40 (random 0.333)
texture shift of arithmetic mean: +5.6
wide columns, film permittivity: 110.23
wide columns, stack EOT: 2.708 nm
thermal slope, warming: -0.1 %/K, 60 K
permittivity after warming: 103.1
film EOT after warming: 0.757 nm
charge depth in Si: 1.0 nm; Si permittivity: 11.7
EOT added by charge depth: 0.333 nm
SiO2 breakdown field, rough: 10 MV/cm
SiO2 field / breakdown field: 0.37
SiO2 field if film conducts: 5.0 MV/cm
SiO2 barrier: 3.1 eV; mass: 0.5 electron masses
WKB exponent: 23.93; transmission: 4.1e-11
charge: 1.27 uC/cm2; attempt rate: 1e+13 1/s
tunnel current, order of magnitude: 5e-04 A/cm2
\end{verbatim}
